# Why broad desorption energies make water outgassing decay nearly as 1/t: verification in Python

```python
"""Water outgassing from a wall with uniformly distributed desorption energies.

Result under test: sites with energies E uniform on [E_low, E_high], all full
at t = 0 and emptying at k(E) = nu exp(-E/kT), give the flux
    q(t) = g kT [exp(-k_slow t) - exp(-k_fast t)] / t,
where g = N/(E_high - E_low), N = sites per area, k_fast = k(E_low) and
k_slow = k(E_high). For 1/k_fast << t << 1/k_slow this is close to g kT / t.
Energies are in eV, times in s, areas in cm^2, volumes in L.
Return of molecules to vacant sites is included only in a separate simulation.
All other fluxes, including those for a sloped distribution, warming, another
attempt frequency and surface hopping, are for no return from the gas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import digamma, exp1, gamma

# Round model parameters for an unbaked steel chamber
temperature = 295.0
nu = 1.0e13
E_low, E_high = 0.70, 1.20
N_sites = 5.0e15
wall_area = 1.0e4
pump_speed = 500.0
volume = 70.0
water_mass = 18.015 * const.atomic_mass
air_water_torr = 10.0
hydrogen_flux = 1.0e-12      # assumed background, Torr L/(s cm^2)
hour = 3600.0

k_eV = const.k / const.e
kT = k_eV * temperature
width = E_high - E_low
g = N_sites / width
k_fast = nu * np.exp(-E_low / kT)
k_slow = nu * np.exp(-E_high / kT)
per_torr_litre = const.torr * 1e-3 / (const.k * temperature)

# Direct average over the energy distribution by Gauss-Legendre quadrature
nodes, weights = np.polynomial.legendre.leggauss(300)
E = 0.5 * (E_low + E_high) + 0.5 * width * nodes
weights = 0.5 * weights
k = nu * np.exp(-E / kT)


def flux_direct(t, prefactor=nu, shape=1.0):
    rate = prefactor * np.exp(-E / kT)
    return N_sites * np.sum(weights * shape * rate * np.exp(-rate * t))


def flux_formula(t):
    return g * kT * (np.exp(-k_slow * t) - np.exp(-k_fast * t)) / t


def exponent_direct(t, shape=1.0):
    h = 1e-3
    up = flux_direct(t * np.exp(h), shape=shape)
    down = flux_direct(t * np.exp(-h), shape=shape)
    return -np.log(up / down) / (2 * h)


def exponent_formula(t):
    slow, fast = np.exp(-k_slow * t), np.exp(-k_fast * t)
    return 1 + t * (k_slow * slow - k_fast * fast) / (slow - fast)


# Flux and local exponent, including times outside the 1/t window
for t in [1e-3, 0.1, 1.0, 1e2, 1e4, 1e6, 3e7, 1e8]:
    assert abs(flux_direct(t) / flux_formula(t) - 1) < 1e-8
    assert abs(exponent_direct(t) - exponent_formula(t)) < 1e-4

# Window in which t q/(g kT) is at least 0.9
eps = 0.1
t_begin = np.log(1 / eps) / k_fast
t_end = -np.log(1 - eps) / k_slow
for t in [t_begin, t_end]:
    assert abs(t * flux_direct(t) / (g * kT) - (1 - eps)) < 1e-5
for t in np.geomspace(1.01 * t_begin, 0.99 * t_end, 40):
    assert t * flux_direct(t) / (g * kT) > 1 - eps

print(f"kT = {kT:.5f} eV; energy width/kT = {width / kT:.2f}")
print(f"Fastest site rate = {k_fast:.3f} 1/s; slowest = {k_slow:.3e} 1/s")
print(f"g kT = {g * kT:.4e} molecules/cm^2")
print(f"Molecules per Torr L = {per_torr_litre:.4e}")
print(f"Window within 10%: {t_begin:.3f} s to {t_end:.3e} s")
print(f"Window length = {np.log10(t_end / t_begin):.2f} decades")
for energy in [0.8, 0.9, 1.0, 1.1]:
    print(f"Site lifetime at {energy:.1f} eV = {np.exp(energy/kT)/nu:.3e} s")

# Emitting energies, remaining water and chamber pressure.
# Edge truncation is of order k_slow*t, hence the finite tolerances.
for hours in [1, 10, 100]:
    t = hours * hour
    front = kT * (np.log(nu * t) + np.euler_gamma)
    left = np.sum(weights * np.exp(-k * t))
    left_exact = kT / width * (exp1(k_slow * t) - exp1(k_fast * t))
    assert abs(left - left_exact) < 1e-9
    assert abs(left - (E_high - front) / width) < 1e-3
    q = flux_direct(t)
    q_torr = q / per_torr_litre
    print(f"{hours} h: flux = {q:.3e} molecules/(s cm^2)")
    print(f"  = {q_torr:.3e} Torr L/(s cm^2); "
          f"pressure = {q_torr * wall_area / pump_speed:.3e} Torr")
    print(f"  exponent = {exponent_direct(t):.4f}; "
          f"front = {front:.4f} eV; water left = {left:.4f}")

t = hour
emission = weights * k * np.exp(-k * t)
emission /= emission.sum()
mean_E = np.sum(emission * E)
std_E = np.sqrt(np.sum(emission * (E - mean_E) ** 2))
front = kT * (np.log(nu * t) + np.euler_gamma)
assert abs(mean_E - front) < 0.01 * kT
assert abs(std_E / (np.pi * kT / np.sqrt(6)) - 1) < 0.01
print(f"Emitting sites at 1 h: mean {mean_E:.4f} eV, std {std_E:.4f} eV")
single_ratio = np.exp(-(10 * hour - hour) / hour)
broad_ratio = flux_direct(10 * hour) / flux_direct(hour)
print(f"Flux ratio 10 h/1 h: broad {broad_ratio:.4f}; "
      f"single 1 h lifetime {single_ratio:.3e}")

# A linear distribution falling from 1.5 to 0.5 times its mean
middle = 0.5 * (E_low + E_high)
shape = 1 - (E - middle) / width
shape_front = 1 - (front - middle) / width
sloped = t * flux_direct(t, shape=shape) / (g * kT)
slope_exponent = exponent_direct(t, shape)
assert abs(sloped - shape_front) < 1e-3
assert abs(slope_exponent - (1 + kT / width / shape_front)) < 1e-3
print(f"Sloped distribution at 1 h: t q/(g kT) = {sloped:.4f}, "
      f"exponent = {slope_exponent:.4f}")

# Readsorption: many energy classes, gas in balance with pump and wall
conductance = 0.1 * np.sqrt(const.k * temperature
                            / (2 * np.pi * water_mass))
print(f"Impingement conductance = {conductance:.3f} L/(s cm^2)")
n_class = 100
E_class = E_low + width * (np.arange(n_class) + 0.5) / n_class
k_class = nu * np.exp(-E_class / kT)


def simulate(b):
    """Return pumped flux per site and mean filling at 1 h and 10 h."""
    def parts(theta):
        release = np.mean(k_class * theta)
        loss = 1 + b * np.mean(1 - theta)
        return release, loss

    def change(_, theta):
        release, loss = parts(theta)
        return -k_class * theta + b * release / loss * (1 - theta)

    def jacobian(_, theta):
        release, loss = parts(theta)
        capture = b * release / loss
        gradient = b / n_class * (k_class / loss + b * release / loss**2)
        return np.outer(1 - theta, gradient) - np.diag(k_class + capture)

    theta, start, output = np.ones(n_class), 0.0, []
    for stop in [hour, 10 * hour]:
        run = solve_ivp(change, (start, stop), theta, method="Radau",
                        jac=jacobian, rtol=1e-7, atol=1e-12)
        assert run.success
        theta, start = run.y[:, -1], stop
        release, loss = parts(theta)
        output.append((stop, release / loss, theta.mean()))
    return output


for sticking in [0.1, 1.0]:
    b = sticking * conductance * wall_area / pump_speed
    beta = b * kT / width
    print(f"Sticking {sticking:.1f}: b = {b:.2f}, beta = {beta:.3f}")
    for stop, pumped, filling in simulate(b):
        amplitude = stop * pumped * width / kT
        new_front = kT * (np.log(nu * stop) - digamma(1 + beta))
        # Early transient and finite edges leave errors below one percent
        assert abs(amplitude - 1) < 0.01
        assert abs(filling - (E_high - new_front) / width) < 0.005
        print(f"  {stop / hour:.0f} h: t q/(g kT) = {amplitude:.4f}, "
              f"water left = {filling:.4f}, front = {new_front:.4f} eV")

# Sudden warming of the wall after one hour
for warming in [1.0, 5.0]:
    hot_T = temperature + warming
    hot_k = nu * np.exp(-E / (k_eV * hot_T))
    jump = N_sites * np.sum(weights * hot_k * np.exp(-k * t))
    jump /= flux_direct(t)
    r = temperature / hot_T
    assert abs(jump / ((nu * t) ** (1 - r) * gamma(r)) - 1) < 2e-3
    print(f"Sudden warming by {warming:.0f} K at 1 h: flux x {jump:.4f}")

# Uncertain attempt frequency, without return from the gas:
# the amplitude at 1 h changes little, the front moves
for factor in [0.01, 100.0]:
    ratio = t * flux_direct(t, prefactor=factor * nu) / (g * kT)
    assert abs(ratio - 1) < 0.02
    print(f"nu x {factor:g}: t q/(g kT) at 1 h = {ratio:.4f}, "
          f"front shift = {kT * np.log(factor):+.4f} eV")


# Fast surface hopping: site filling is z/(z+k), with a common z(t)
def vacancy(z):
    return kT / width * (np.log1p(k_fast / z) - np.log1p(k_slow / z))


def elapsed(log_z):
    def integrand(u):
        z = np.exp(u)
        slope = kT / width * z * (k_fast - k_slow)
        slope /= (z + k_slow) * (z + k_fast)
        return slope / (z * vacancy(z))
    return (quad(integrand, log_z, log_z + 5)[0]
            + quad(integrand, log_z + 5, log_z + 40)[0])


log_z = brentq(lambda u: elapsed(u) - hour, np.log(1e-7), 0.0)
z = np.exp(log_z)
assert abs(vacancy(z) - np.sum(weights * k / (z + k))) < 1e-8
mobile = hour * z * vacancy(z) * width / kT
L = np.log(k_fast / z)
assert abs(mobile - (1 + 1 / L + 2 / L**2)) < 0.01
print(f"Fast surface hopping at 1 h: t q/(g kT) = {mobile:.4f}, L = {L:.2f}")

# Gas storage, initial filling and hydrogen background
print(f"Gas storage correction V/(S t) at 1 h = "
      f"{volume / (pump_speed * hour):.2e}")
air_density = air_water_torr * per_torr_litre
air_capture = 0.1 * conductance * air_density / N_sites
empty = k_fast / (k_fast + air_capture)
assert empty < 0.01
print(f"Weakest sites empty in air (10 Torr water, sticking 0.1) = "
      f"{empty:.2e}")
water_100h = flux_direct(100 * hour) / per_torr_litre
print(f"Assumed hydrogen background = {hydrogen_flux:.1e} Torr L/(s cm^2)")
print(f"Hydrogen/water flux at 100 h = {hydrogen_flux / water_100h:.4f}")
print("checks complete")
```

Running it gives:

```
kT = 0.02542 eV; energy width/kT = 19.67
Fastest site rate = 10.995 1/s; slowest = 3.157e-08 1/s
g kT = 2.5421e+14 molecules/cm^2
Molecules per Torr L = 3.2734e+19
Window within 10%: 0.209 s to 3.338e+06 s
Window length = 7.20 decades
Site lifetime at 0.8 eV = 4.647e+00 s
Site lifetime at 0.9 eV = 2.375e+02 s
Site lifetime at 1.0 eV = 1.213e+04 s
Site lifetime at 1.1 eV = 6.200e+05 s
1 h: flux = 7.061e+10 molecules/(s cm^2)
  = 2.157e-09 Torr L/(s cm^2); pressure = 4.314e-08 Torr
  exponent = 1.0001; front = 0.9838 eV; water left = 0.4324
10 h: flux = 7.053e+09 molecules/(s cm^2)
  = 2.155e-10 Torr L/(s cm^2); pressure = 4.310e-09 Torr
  exponent = 1.0011; front = 1.0423 eV; water left = 0.3154
100 h: flux = 6.982e+08 molecules/(s cm^2)
  = 2.133e-11 Torr L/(s cm^2); pressure = 4.266e-10 Torr
  exponent = 1.0114; front = 1.1009 eV; water left = 0.1989
Emitting sites at 1 h: mean 0.9838 eV, std 0.0325 eV
Flux ratio 10 h/1 h: broad 0.0999; single 1 h lifetime 1.234e-04
Sloped distribution at 1 h: t q/(g kT) = 0.9324, exponent = 1.0546
Impingement conductance = 14.720 L/(s cm^2)
Sticking 0.1: b = 29.44, beta = 1.497
  1 h: t q/(g kT) = 0.9997, water left = 0.4974, front = 0.9513 eV
  10 h: t q/(g kT) = 0.9997, water left = 0.3804, front = 1.0098 eV
Sticking 1.0: b = 294.41, beta = 14.968
  1 h: t q/(g kT) = 0.9971, water left = 0.6009, front = 0.8995 eV
  10 h: t q/(g kT) = 0.9996, water left = 0.4839, front = 0.9580 eV
Sudden warming by 1 K at 1 h: flux x 1.1397
Sudden warming by 5 K at 1 h: flux x 1.9064
nu x 0.01: t q/(g kT) at 1 h = 1.0000, front shift = -0.1171 eV
nu x 100: t q/(g kT) at 1 h = 0.9887, front shift = +0.1171 eV
Fast surface hopping at 1 h: t q/(g kT) = 1.0916, L = 13.07
Gas storage correction V/(S t) at 1 h = 3.89e-05
Weakest sites empty in air (10 Torr water, sticking 0.1) = 1.14e-04
Assumed hydrogen background = 1.0e-12 Torr L/(s cm^2)
Hydrogen/water flux at 100 h = 0.0469
checks complete
```
